# How a Skewed Barrier Distribution Shifts the Apparent Schottky Barrier

The barrier between a metal or silicide film and a semiconductor can vary from place to place. Suppose that the contact consists of patches, each with its own barrier energy $\Phi$, and let $P(\Phi)\,d\Phi$ be the fraction of the area with a barrier between $\Phi$ and $\Phi+d\Phi$. A current measurement on the whole contact returns a single number, the apparent barrier. The problem is to find how the asymmetry of $P$ enters that number.

The following assumptions hold until part (g).

- All patches have the same temperature $T$, voltage $V$ and effective Richardson constant $A^*$.
- Each patch conducts by thermionic emission as if it were alone.
- $P$ is normalized, is zero outside a finite interval of width $w$, and depends on neither $T$ nor $V$.
- The voltage drop in series with the contact is negligible.

Barriers are in eV, $b=1/(kT)$ is in eV$^{-1}$, and $\langle\cdot\rangle$ is an average over $P$. The mean is $\kappa_1=\langle\Phi\rangle$, and the central moments are $\mu_n=\langle(\Phi-\kappa_1)^n\rangle$.

## (a) What does the contact measure?

**Question.** Express the apparent barrier at zero bias through an average over $P$.

**Solution.** A patch with barrier $\Phi$ carries the current density

$$j(\Phi)=A^*T^2e^{-b\Phi}\left(e^{bqV}-1\right).$$

Patches in parallel add their currents, so the current density of the whole contact is the area average of $j$. The voltage factor is common to all patches and comes out of the average:

$$J=J_0\left(e^{bqV}-1\right),\qquad J_0=A^*T^2\langle e^{-b\Phi}\rangle .$$

The apparent barrier $\Phi_{\rm ap}$ is the barrier of a uniform contact with the same $J_0$, so that $J_0=A^*T^2e^{-b\Phi_{\rm ap}}$. Equating the two forms and taking the logarithm gives

$$\Phi_{\rm ap}=-\frac1b\ln\langle e^{-b\Phi}\rangle. \tag{1}$$

The average is taken over Boltzmann factors, not over barriers, so low patches count for more than their area. In this model the diode still follows the ideal voltage law, and the shape of its current-voltage curve at one temperature does not reveal the spread.

## (b) The third-order term

**Question.** Expand (1) in powers of $b$. How does the asymmetry of $P$ first appear?

**Solution.** Take the mean out of the exponential first:

$$\langle e^{-b\Phi}\rangle=e^{-b\kappa_1}\langle e^{-b(\Phi-\kappa_1)}\rangle=e^{-b\kappa_1}(1+x).$$

Since $\langle\Phi-\kappa_1\rangle=0$, the exponential series has no linear term, and

$$x=\frac{b^2\mu_2}{2}-\frac{b^3\mu_3}{6}+\frac{b^4\mu_4}{24}-\frac{b^5\mu_5}{120}+O(b^6).$$

Now use $\ln(1+x)=x-x^2/2+O(x^3)$. Because $x$ starts at $b^2$, the cube starts at $b^6$ and is not needed here. The square is

$$x^2=\frac{b^4\mu_2^2}{4}-\frac{b^5\mu_2\mu_3}{6}+O(b^6).$$

Collecting equal powers gives

$$\ln\langle e^{-b\Phi}\rangle=-b\kappa_1+\frac{b^2\mu_2}{2}-\frac{b^3\mu_3}{6}+\frac{b^4}{24}\left(\mu_4-3\mu_2^2\right)-\frac{b^5}{120}\left(\mu_5-10\mu_2\mu_3\right)+O(b^6).$$

The coefficients define the cumulants:

$$\kappa_2=\mu_2,\quad \kappa_3=\mu_3,\quad \kappa_4=\mu_4-3\mu_2^2,\quad \kappa_5=\mu_5-10\mu_2\mu_3.$$

Multiplication by $-1/b$ gives

$$\Phi_{\rm ap}=\kappa_1-\frac{\kappa_2}{2kT}+\frac{\kappa_3}{6(kT)^2}-\frac{\kappa_4}{24(kT)^3}+\frac{\kappa_5}{120(kT)^4}+O(b^5). \tag{2}$$

The third cumulant therefore shifts the apparent barrier by

$$\delta_3=+\frac{\kappa_3}{6(kT)^2}.$$

The sign follows from two minus signs, one from the cube of $-b(\Phi-\kappa_1)$ and one from the definition of $\Phi_{\rm ap}$. A tail towards low barriers has $\kappa_3<0$ and lowers $\Phi_{\rm ap}$, since the tail contains patches that conduct unusually well. A tail towards high barriers contains patches that conduct little, and $\delta_3$ is then positive.

This is the leading effect of asymmetry, not the whole of it, because $\kappa_5$ and higher odd cumulants also change when $P$ is reflected about its mean. Reflection gives a way to separate them. It reverses the sign of odd central moments and leaves the mean and the even ones unchanged. With $\Phi_{\rm ap}^{\rm r}$ for the reflected distribution, (2) gives

$$\frac{\Phi_{\rm ap}-\Phi_{\rm ap}^{\rm r}}{2}=\frac{b^2\kappa_3}{6}+\frac{b^4\kappa_5}{120}+O(b^6). \tag{3}$$

## (c) What was left out, and when does it matter?

**Question.** Find an expression for the remainder after the third-cumulant term. Then use a contact with two kinds of patch to see when the series can be trusted.

**Solution.** Let $K(t)=\ln\langle e^{-t\Phi}\rangle$, and define a weighted distribution

$$P_t(\Phi)=\frac{P(\Phi)e^{-t\Phi}}{\langle e^{-t\Phi}\rangle}.$$

At $t=b$ it is the distribution of current over barriers, rather than of area. For a small increment $s$,

$$K(t+s)-K(t)=\ln\frac{\langle e^{-t\Phi}e^{-s\Phi}\rangle}{\langle e^{-t\Phi}\rangle}=\ln\langle e^{-s\Phi}\rangle_t ,$$

where the last average is over $P_t$. By part (b), the coefficient of $s^4/24$ on the right is the fourth cumulant $\kappa_4(t)$ of $P_t$, so $K''''(t)=\kappa_4(t)$. Taylor's theorem with the integral remainder reads

$$K(b)=-b\kappa_1+\frac{b^2\kappa_2}{2}-\frac{b^3\kappa_3}{6}+\frac16\int_0^b(b-t)^3\kappa_4(t)\,dt .$$

Put $t=sb$ and multiply by $-1/b$. The remainder to be added to the three-term barrier is

$$R=-\frac{b^3}{6}\int_0^1(1-s)^3\kappa_4(sb)\,ds. \tag{4}$$

If $\kappa_4(sb)$ hardly varied, the integral would be $\kappa_4/4$, and $R$ would reduce to the fourth term of (2).

For the second case, let a fraction $f$ of the area have barrier $\Phi_h-\Delta$ and the rest $\Phi_h$. Equation (1) gives

$$\Phi_{\rm ap}=\Phi_h-kT\ln\left(1-f+fe^{b\Delta}\right).$$

The mean is $\Phi_h-f\Delta$. The low patches lie $(1-f)\Delta$ below it and the high ones $f\Delta$ above it, so

$$\kappa_3=-f(1-f)^3\Delta^3+(1-f)f^3\Delta^3=-f(1-f)(1-2f)\Delta^3 .$$

A minority of low patches gives a negative third cumulant, a majority gives a positive one, and equal areas give none.

As a function of complex $y=b\Delta$, the logarithm is singular where $e^y=-(1-f)/f$. The nearest such points are $y=\ln[(1-f)/f]\pm i\pi$, so the cumulant series converges for

$$\frac{\Delta}{kT}<\sqrt{\pi^2+\ln^2\frac{1-f}{f}} .$$

For equal areas the limit is $\Delta=\pi kT$. Beyond the limit the series diverges, and the error cannot be made as small as desired by adding cumulants, although (1) remains valid. Convergence does not make three terms sufficient either. For $f\ll1$, to first order in $f$, $\Phi_{\rm ap}=\Phi_h-kTf(e^{b\Delta}-1)$, and the fourth-cumulant term is $b\Delta/4$ times the third. Rare patches that lie many $kT$ below the rest should be treated with (1) itself.

## (d) The Richardson plot

**Question.** The barrier may also be read from the slope of $\ln(J_0/T^2)$ against $1/(kT)$. Does asymmetry shift this reading by the same amount?

**Solution.** From part (a), $\ln(J_0/T^2)=\ln A^*-b\Phi_{\rm ap}(b)$ in fixed units. The activation energy is minus the local slope:

$$E_{\rm act}=\frac{d(b\Phi_{\rm ap})}{db}=\kappa_1-b\kappa_2+\frac{b^2\kappa_3}{2}-\frac{b^3\kappa_4}{6}+\frac{b^4\kappa_5}{24}+O(b^5). \tag{5}$$

The third-cumulant shift is now $\kappa_3/[2(kT)^2]$, three times the shift at fixed temperature. The factor arises because $b\Phi_{\rm ap}$ contains $b^3\kappa_3/6$, and differentiation brings down the 3.

The slope also has a direct meaning. Since $b\Phi_{\rm ap}=-K(b)$,

$$E_{\rm act}=-K'(b)=\frac{\langle\Phi e^{-b\Phi}\rangle}{\langle e^{-b\Phi}\rangle},$$

which is the mean barrier weighted by current.

## (e) A worked contact at 300 K

**Question.** Barriers lie between $\Phi_{\rm low}=0.70$ eV and 0.90 eV, so $w=0.20$ eV. With $\Phi=\Phi_{\rm low}+wu$, the density in $u$ is $30u^4(1-u)$ for $0\le u\le1$. Take $A^*=110$ A cm$^{-2}$ K$^{-2}$. Evaluate the terms and compare them with (1).

**Solution.** The moments of $u$ are

$$\langle u^n\rangle=30\left(\frac1{n+5}-\frac1{n+6}\right)=\frac{30}{(n+5)(n+6)},$$

which gives $\langle u\rangle=5/7$, $\langle u^2\rangle=15/28$ and $\langle u^3\rangle=5/12$. The variance of $u$ is $15/28-25/49=5/196$. Its third central moment is

$$\frac5{12}-3\cdot\frac57\cdot\frac{15}{28}+2\left(\frac57\right)^3=-\frac5{2058}.$$

Multiplication by the appropriate powers of $w$ gives

$$\kappa_1=0.8429\ \text{eV},\quad \kappa_2=1.020\times10^{-3}\ \text{eV}^2,\quad \kappa_3=-1.944\times10^{-5}\ \text{eV}^3 .$$

The standard deviation is 31.9 meV and the skewness $\kappa_3/\kappa_2^{3/2}$ is $-0.60$. At 300 K, $kT=0.02585$ eV, so

$$-\frac{\kappa_2}{2kT}=-\frac{1.020\times10^{-3}}{2(0.02585)}\ \text{eV}=-19.7\ \text{meV},$$

$$\delta_3=\frac{-1.944\times10^{-5}}{6(0.02585)^2}\ \text{eV}=-4.85\ \text{meV}.$$

The mean and variance alone give 0.8231 eV. The third cumulant brings this to 0.8183 eV. Numerical quadrature of (1) gives 0.8195 eV, so the third term reduces the error relative to the full model from 3.6 to 1.3 meV in size.

The remainder is $R=+1.25$ meV. The fourth-cumulant term supplies 0.30 meV and the fifth 0.88 meV. The fifth is the larger of the two because this distribution has a small fourth cumulant, so the size of the fourth term alone would have understated the error.

Reflecting the distribution about its mean, with $T$ held fixed, and evaluating (1) again gives $-4.08$ meV for the left side of (3). The third and fifth cumulants give $-4.85+0.88=-3.97$ meV, and higher odd terms account for the rest. Here $\delta_3$ overstates the whole effect of asymmetry by about a fifth.

In the current, the third term is a factor

$$e^{-\delta_3/kT}=e^{4.85/25.85}=1.21,$$

a rise of 21 per cent. The full model gives $J_0=1.69\times10^{-7}$ A cm$^{-2}$.

For the Richardson slope at 300 K, (5) through the third cumulant gives

$$E_{\rm act}\approx842.86-2(19.74)-3(4.847)=788.8\ \text{meV}.$$

Numerical differentiation of the full model gives 794.6 meV. The error has grown to 5.8 meV because differentiation multiplies the term in $\kappa_n$ by $n$. The fourth and fifth terms now give 1.2 and 4.4 meV. The sixth gives 1.6 meV, which the higher terms nearly cancel.

The tangent at 300 K, extended to $b=0$, does not return the true $A^*$ either. Its intercept is $\ln A^*+b(E_{\rm act}-\Phi_{\rm ap})$, which corresponds to a factor

$$\exp\left(\frac{0.7946-0.8195}{0.02585}\right)\approx0.38,$$

or about 42 instead of 110 A cm$^{-2}$ K$^{-2}$. No patch has this smaller constant. It results from the temperature dependence of $\Phi_{\rm ap}$.

## (f) Cooling the contact

**Question.** Keep the distribution fixed and lower the temperature. Does the third term remain an improvement?

**Solution.** Equation (1), evaluated by quadrature, and the truncated series give the following barriers in eV.

| $T$ (K) | full model | two terms | three terms |
|---|---|---|---|
| 400 | 0.8258 | 0.8281 | 0.8253 |
| 300 | 0.8195 | 0.8231 | 0.8183 |
| 200 | 0.8075 | 0.8133 | 0.8023 |
| 100 | 0.7809 | 0.7837 | 0.7400 |

At 400 K the third term removes most of the error. At 200 K the two truncations err by similar amounts in opposite directions, and a numerical root search puts equal errors at about 192 K. At 100 K the third term makes the result much worse, by shifting a barrier that was 3 meV too high to one that is 41 meV too low.

The low-temperature limit shows why. Let $z=w/(kT)$. Then

$$\langle e^{-b\Phi}\rangle=e^{-b\Phi_{\rm low}}\,30\int_0^1u^4(1-u)e^{-zu}\,du .$$

For large $z$ the integrand is concentrated near $u=0$, and extending the upper limit to infinity costs only an exponentially small error. With $\int_0^\infty u^ne^{-zu}du=n!/z^{n+1}$,

$$30\left(\frac{24}{z^5}-\frac{120}{z^6}\right)=\frac{720}{z^5}\left(1-\frac5z\right),$$

and therefore

$$\Phi_{\rm ap}\approx\Phi_{\rm low}+kT\left[5\ln z-\ln720-\ln\left(1-\frac5z\right)\right].$$

At 100 K, $kT=8.617$ meV and $z=23.2$. The bracket is $15.72-6.58+0.24\approx9.4$, which places the barrier 81 meV above the lower edge, at 0.781 eV, as in the table.

As $T\to0$ the apparent barrier tends to $\Phi_{\rm low}$, because the lowest patches take over the current. The three-term formula instead falls without limit as $-|\kappa_3|/[6(kT)^2]$. A fit of that formula to cold data could therefore return a false third cumulant even if the parallel model were perfect.

## (g) Comparison with a real contact

**Question.** The numbers of part (e) lie in the rough range of platinum silicide on n-type silicon. Which neglected effects compete with a shift of $-4.85$ meV?

**Solution.** For PtSi on n-type silicon, a mean barrier near 0.85 eV and a spread of some tens of meV are rough typical values. The shape and skewness used here are chosen, not measured. Take a donor density of $10^{16}$ cm$^{-3}$ and a relative permittivity of 11.7. The depletion approximation then gives a layer 287 nm wide with an interface field $F=0.044$ MV/cm, well below a rough breakdown field of 0.3 MV/cm.

**Image force.** At distance $z$ from the metal, the electron energy in eV varies as $-Fz-q/(16\pi\varepsilon z)$, where $\varepsilon$ is the permittivity of silicon. Setting the derivative to zero gives $z_m^2=q/(16\pi\varepsilon F)$, and the maximum lies $2Fz_m=\sqrt{qF/(4\pi\varepsilon)}=23.4$ meV below the bare barrier. This is nearly five times the size of $\delta_3$, but it is almost the same for all patches. Subtracting the local lowering from each barrier and recomputing $\kappa_3$ reduces the size of $\delta_3$ by 2.9 per cent.

**Tunnelling.** A semiclassical (WKB) estimate for a sharp parabolic barrier, with the transverse electron mass of 0.19 free-electron masses, lowers the apparent barrier by about 13 meV. The same recomputation reduces the size of $\delta_3$ by 2.4 per cent. These figures should not be added to those for the image force, which rounds off the sharp tip. For the rounded barrier, a WKB estimate that includes reflection near the top gives a further lowering of only about 1.5 meV, less than the size of $\delta_3$. This estimate leaves out reflection from the steep part of the image potential and from the metal-semiconductor interface, which depends on the electron states of the metal and can matter more. In a one-band model with the same mass throughout and the image potential cut off at a depth of 0.25 to 1 eV, direct integration of the Schrödinger equation gives a net rise of the apparent barrier of 7 to 18 meV instead of a lowering. Here that reflection is counted as part of the effective constant $A^*$.

**Richardson constant.** If the value of $A^*$ used in the analysis is doubled at fixed $J_0$, the extracted barrier rises by $kT\ln2=17.9$ meV. An absolute barrier at one temperature therefore cannot reveal $\delta_3$ unless $A^*$ is known much better than this.

**Drift with temperature.** Let every barrier fall as $-\alpha T$, with a rough upper size $\alpha=0.25$ meV/K. Then $b\Phi_{\rm ap}$ gains the constant $-\alpha/k$, which does not change the slope. The slope thus exceeds the current-weighted mean barrier at 300 K by $\alpha T=75$ meV. This is larger than the 14.5 meV that the third cumulant contributes to the slope.

**Patch size.** Near a straight edge, a neighbour whose barrier is higher by $\Delta$ adds the energy $\Delta[\tfrac12-\pi^{-1}\arctan(d/z)]$ at lateral distance $d$ inside the low patch. For small $z$ this rises as $\Delta z/(\pi d)$. It outweighs the depletion field, and closes the low path, where $d<\Delta/(\pi F)$. For the lowest patch, $\Delta=\kappa_1-\Phi_{\rm low}=0.143$ eV, and the closed rim is 10 nm wide with the field found above for the mean barrier, or 12 nm with the weaker field of the lowest patch itself. With a patch radius of 1000 nm, assumed here, the rim takes about 2 per cent of the area. Blocking it completely would raise that patch's apparent barrier by about 0.5 meV. The image force places the barrier top a few nanometres inside the silicon, where the neighbour also raises it beyond the rim. A straight-edge estimate that includes this gives about 1.3 meV, and the same estimate for a circular edge gives about 1.6 meV. Both figures ignore the neutral silicon below the depletion layer, which cuts off the neighbour's influence at distances of the order of the depletion width. Including it lowers the straight-edge figure to about 0.9 meV. If the patch radius is comparable with the rim width, the patches no longer conduct independently, their effective barriers depend on bias, and the starting formula (1) with the interface distribution $P$ fails.

For these parameters, then, the image force and a factor of two in $A^*$ each move the absolute barrier by more than its asymmetry does, while tunnelling through the rounded barrier, in the WKB estimate, moves it by less. Quantum reflection near the interface, counted here in $A^*$, can again move it by more. The image force and tunnelling change the third-cumulant term itself by only a few per cent.

In (2), $\kappa_3$ first appears in the curvature of $\Phi_{\rm ap}$ against $1/(kT)$. A range where three terms give a good barrier may still be too cold for its curvature, because two differentiations multiply the third-cumulant term by 2 but the fifth by 12. For the contact of part (e), a least-squares fit of the three-term formula to (1) between 250 and 400 K, with all three cumulants free, even gives $\kappa_3$ the wrong sign. Measurements in this range therefore call for a fit of (1) itself with an assumed form of $P$, and the result depends on that form. The drift of the barriers and any error in $A^*$ must both be accounted for. Each adds a constant to $b\Phi_{\rm ap}$, and so a term proportional to $kT$ to $\Phi_{\rm ap}$, which is itself curved against $1/(kT)$.
